## Appendix: Onsager matrix of a resonant nanowire dot

**Problem.** A quantum dot in an InAs nanowire is modelled as one spin-resolved level, with an assumed spin degeneracy $g$ = 1, between two reservoirs at mean temperature $T$ = 2 K and mean electrochemical potential $\mu$. The assumed level position is $\varepsilon-\mu$ = 0.4 meV, and the assumed couplings are $\Gamma_L$ = 0.08 meV and $\Gamma_R$ = 0.04 meV. The transmission is

$$\mathcal T(E)=\frac{\Gamma_L\Gamma_R}{(E-\varepsilon)^2+(\Gamma/2)^2},\qquad \Gamma=\Gamma_L+\Gamma_R .$$

Electrons are independent, transport is elastic and coherent, $\mathcal T$ does not depend on the biases, and heat carried by phonons is left out.

(a) Find the conductance $G$, Seebeck coefficient $S$, Peltier coefficient $\Pi$, thermal conductance $K$ and $ZT$.
(b) The left reservoir is hotter by $\Delta T$ = 0.02 K. Find the open-circuit voltage and the heat current to first order in $\Delta T$.

**Solution.** Differences are left minus right, currents flow from left to right, and the electron charge is $-e$, so $\Delta\mu=-e\,\Delta V$. The heat current is the energy current minus $\mu$ times the particle current:

$$\begin{pmatrix}J_N\\J_Q\end{pmatrix}=\frac gh\int_{-\infty}^{\infty}\begin{pmatrix}1\\E-\mu\end{pmatrix}\mathcal T(E)\,(f_L-f_R)\,dE .$$

To first order, the Fermi functions obey

$$f_L-f_R=\left(-\frac{\partial f}{\partial E}\right)\left[\Delta\mu+(E-\mu)\frac{\Delta T}{T}\right].$$

Hence

$$\begin{pmatrix}J_N\\J_Q\end{pmatrix}=\begin{pmatrix}I_0&I_1\\I_1&I_2\end{pmatrix}\begin{pmatrix}\Delta\mu\\\Delta T/T\end{pmatrix},\qquad I_n=\frac gh\int_{-\infty}^{\infty}(E-\mu)^n\,\mathcal T\left(-\frac{\partial f}{\partial E}\right)dE .$$

The charge current is $I=-eJ_N$.

- At $\Delta T=0$: $G=I/\Delta V=e^2I_0$ and $\Pi=J_Q/I=-I_1/(eI_0)$.
- At $I=0$: $\Delta\mu=-I_1\Delta T/(TI_0)$. Therefore $S=-\Delta V/\Delta T=-I_1/(eTI_0)$, which gives $\Pi=TS$, and

$$K=\frac{J_Q}{\Delta T}=\frac1T\left(I_2-\frac{I_1^2}{I_0}\right)=\frac{g}{hT}\int_{-\infty}^{\infty}\left(E-\mu-\frac{I_1}{I_0}\right)^2\mathcal T\left(-\frac{\partial f}{\partial E}\right)dE\ \ge 0 .$$

The figure of merit follows as

$$ZT=\frac{GS^2T}{K}=\frac{I_1^2}{I_0I_2-I_1^2}.$$

**Numbers for (a).** With $x=(E-\mu)/k_BT$, the integrals become $I_n=(g/h)(k_BT)^nJ_n$, where

$$J_n=\int_{-\infty}^{\infty}\frac{x^n\,\mathcal T(\mu+k_BTx)}{4\cosh^2(x/2)}\,dx .$$

Here $k_BT$ = 0.1723 meV. Numerical integration gives $J_0$ = 0.08286, $J_1$ = 0.1524 and $J_2$ = 0.3586. Then:

| Quantity | Formula | Value |
|---|---|---|
| $G$ | $(ge^2/h)J_0$ | 3.21 × 10⁻⁶ A/V |
| $S$ | $-(k_B/e)J_1/J_0$ | −0.158 mV/K |
| $\Pi$ | $TS$ | −0.317 mV |
| $K$ | $(gk_B^2T/h)(J_2-J_1^2/J_0)$ | 4.51 × 10⁻¹⁴ W/K |
| $ZT$ | $J_1^2/(J_0J_2-J_1^2)$ | 3.57 |

**Numbers for (b).** The open-circuit voltage is $\Delta V=-S\,\Delta T$ = 0.00317 mV, with the hot reservoir at the higher voltage. The heat current is $J_Q=K\,\Delta T$ = 9.03 × 10⁻¹⁶ W, from hot to cold.